\section*{Appendix: Back stress and the critical product in a solder joint}

\subsection*{A.1 Statement and conventions}

A solder joint of height $L$ and uniform cross-section carries a uniform current density of magnitude $j$. The coordinate $x$ runs with the electrons, from the cathode end at $x=0$ to the anode end at $x=L$. The temperature $T$ is uniform. The stress $\sigma(x)$ is hydrostatic and counts as positive in tension. Each atom occupies the volume $\Omega$, so that the number of atoms per volume is $1/\Omega$.

The electric field has the magnitude $\rho j$, where $\rho$ is the resistivity. The net electrical force on an atom, wind and direct field together, is written
\begin{equation}
F = Z^{*} e \rho j ,
\label{eq:wind}
\end{equation}
with $e$ the elementary charge. The number $Z^{*}$ is taken positive when the force points along the electron flow, which is the case treated here.

The stress difference between the ends is
\begin{equation}
\Delta\sigma = \sigma(0)-\sigma(L) .
\label{eq:diff}
\end{equation}
The joint sustains differences up to $\Delta\sigma_{\max}$. Up to that value its ends are sealed against atoms. When the difference would grow further, the ends give way: a void at the cathode end releases atoms, the anode end takes them up, and $\Delta\sigma$ stays at $\Delta\sigma_{\max}$.

The result to be derived is the steady drift velocity of the atoms,
\begin{equation}
v = \frac{D}{k_B T}\left(Z^{*} e \rho j - \frac{\Omega\,\Delta\sigma}{L}\right),
\label{eq:v}
\end{equation}
together with the critical product
\begin{equation}
(jL)_c = \frac{\Omega\,\Delta\sigma_{\max}}{Z^{*} e \rho} .
\label{eq:jlc}
\end{equation}
Here $D$ is the self-diffusion coefficient. For $jL\le (jL)_c$ the stress difference adjusts itself so that $v=0$. For $jL>(jL)_c$ it stays at $\Delta\sigma_{\max}$, and $v$ is positive.

\subsection*{A.2 First derivation: counting atomic jumps}

\paragraph{Vacancies under stress.}
Let the atoms sit on planes $i=0,1,\dots,N$ with spacing $a$ and $L=Na$. An atom moves by jumping into a vacant site on a neighbouring plane. To make a vacancy, an atom is taken out of the lattice and added at a source, such as a grain boundary, where the solid grows by $\Omega$. The local stress does the work $\Omega\sigma$ in this growth and lowers the formation free energy by that amount. If the vacancies are dilute, do not relax in volume, and are in equilibrium with their sources, the vacant fraction of sites on plane $i$ is
\begin{equation}
c_i = c_0 \exp\!\left(\frac{\Omega\sigma_i}{k_B T}\right),
\label{eq:vac}
\end{equation}
where $c_0$ is the fraction at zero stress.

\paragraph{Jump rates.}
Without current, an atom next to a vacancy exchanges with it at the rate $w$. The saddle point lies midway between the planes. The force $F$ therefore lowers the barrier by $Fa/2$ for a jump towards the anode and raises it by the same amount for a jump back. With
\begin{equation}
\varphi = \frac{Fa}{2k_B T}
\end{equation}
the two rates are $w e^{\varphi}$ and $w e^{-\varphi}$.

The coefficient $D$ follows from the state without stress and current. There an atom jumps to either neighbouring plane at the rate $w c_0$. If successive jumps are uncorrelated, its mean square displacement along $x$ after a time $t$ is $2wc_0a^2t$. Setting this equal to $2Dt$ gives
\begin{equation}
D = w c_0 a^2 .
\label{eq:D}
\end{equation}

\paragraph{Net flux.}
A plane holds $a/\Omega$ sites per area. An atom on plane $i$ can jump forward if the site ahead is vacant, which has the probability $c_{i+1}$. An atom on plane $i+1$ can jump back with the probability $c_i$ of finding a vacancy. Since $c_i\ll1$, the occupied fraction of sites is set to one, and the net flux is
\begin{equation}
J = \frac{a w}{\Omega}\left(c_{i+1}e^{\varphi}-c_i e^{-\varphi}\right).
\label{eq:J}
\end{equation}
The drift velocity is $v=\Omega J$. Inserting \eqref{eq:vac} and \eqref{eq:D}, and taking out the factor that belongs to the mean stress $\bar\sigma=(\sigma_i+\sigma_{i+1})/2$, one finds
\begin{equation}
v = \frac{2D}{a}\, e^{\Omega\bar\sigma/k_BT}
\sinh\!\left[\frac{a}{2k_BT}\left(F+\Omega\,\frac{\sigma_{i+1}-\sigma_i}{a}\right)\right].
\label{eq:sinh}
\end{equation}

\paragraph{State of rest.}
In the steady state with sealed ends the flux vanishes between all neighbouring planes. The hyperbolic sine is zero when its argument is zero, hence
\begin{equation}
\Omega(\sigma_i-\sigma_{i+1}) = Fa .
\end{equation}
Adding the $N$ equations of the column gives
\begin{equation}
\Omega\,\Delta\sigma = FL = Z^{*}e\rho\, jL .
\label{eq:rest1}
\end{equation}
No expansion in $F$ or $\sigma$ has been made in this step. The joint can hold the state of rest if the required difference does not exceed $\Delta\sigma_{\max}$. The condition $Z^{*}e\rho\,jL\le\Omega\,\Delta\sigma_{\max}$ is $jL\le(jL)_c$ with the critical product \eqref{eq:jlc}.

\paragraph{State of drift.}
Let the argument of the hyperbolic sine be small compared with one, and let the stress vary little from plane to plane. Then \eqref{eq:sinh} becomes
\begin{equation}
v = \frac{D}{k_BT}\,e^{\Omega\sigma/k_BT}\left(F+\Omega\frac{d\sigma}{dx}\right).
\label{eq:local}
\end{equation}
In the steady state $v$ does not depend on $x$. Dividing by the exponential and averaging over the height gives
\begin{equation}
v\,\left\langle e^{-\Omega\sigma/k_BT}\right\rangle
= \frac{D}{k_BT}\left(F-\frac{\Omega\,\Delta\sigma}{L}\right),
\label{eq:avg}
\end{equation}
because the stress gradient averages to $-\Delta\sigma/L$. For $\Omega|\sigma|\ll k_BT$ the average on the left is one, and \eqref{eq:v} follows. Above the critical product $\Delta\sigma=\Delta\sigma_{\max}$, and \eqref{eq:v} takes the form
\begin{equation}
v = \frac{D Z^{*}e\rho}{k_BT}\left[j-\frac{(jL)_c}{L}\right].
\label{eq:above}
\end{equation}

\subsection*{A.3 Second derivation: energy minimum and dissipation}

\paragraph{Energy of a rearranged column.}
This route uses neither planes nor vacancies. Let $\theta(x)$ be the number of atoms added at height $x$, divided by the number that was there in the unstressed state. The column is confined by its surroundings, so that added atoms compress it according to
\begin{equation}
\sigma = -B\theta ,
\label{eq:hooke}
\end{equation}
with a uniform effective modulus $B$. The elastic energy per volume is $B\theta^2/2$. The force $F$ is uniform, and its work on an atom moved along the column depends on the initial and final heights alone. It can therefore be described by the potential energy $-Fx$. Per cross-sectional area the energy is
\begin{equation}
\Phi[\theta] = \int_0^L\left(\frac{B\theta^2}{2}-\frac{Fx}{\Omega}\,\theta\right)dx .
\label{eq:phi}
\end{equation}
Sealed ends conserve the number of atoms, which imposes
\begin{equation}
\int_0^L\theta\,dx = 0 .
\label{eq:constraint}
\end{equation}

\paragraph{The minimum.}
With a Lagrange multiplier $\lambda$ for the constraint, the stationary state obeys $B\theta-Fx/\Omega=\lambda$. The constraint fixes $\lambda=-FL/(2\Omega)$, and thus
\begin{equation}
\theta_{*}(x) = \frac{F}{B\Omega}\left(x-\frac{L}{2}\right),\qquad
\sigma_{*}(x) = \frac{F}{\Omega}\left(\frac{L}{2}-x\right).
\label{eq:profile}
\end{equation}
For any other distribution $\theta_{*}+\eta$ that satisfies \eqref{eq:constraint}, the terms linear in $\eta$ cancel, and
\begin{equation}
\Phi[\theta_{*}+\eta]-\Phi[\theta_{*}] = \int_0^L\frac{B\eta^2}{2}\,dx .
\end{equation}
For $B>0$ the right side is positive unless $\eta$ vanishes, so \eqref{eq:profile} is the minimum. Its energy is
\begin{equation}
\Phi[\theta_{*}] = -\frac{F^2L^3}{24B\Omega^2} .
\end{equation}
The end stresses are $+FL/(2\Omega)$ at the cathode and $-FL/(2\Omega)$ at the anode. Their difference is
\begin{equation}
\Delta\sigma = \frac{FL}{\Omega} = \frac{Z^{*}e\rho\,jL}{\Omega},
\label{eq:rest2}
\end{equation}
from which $B$ has dropped out. Setting the difference equal to $\Delta\sigma_{\max}$ gives the critical product \eqref{eq:jlc}.

\paragraph{Approach to the minimum.}
Let the joint start without stress. Moving a small amount of material along the column releases, per atom and distance, the energy
\begin{equation}
g = F-\Omega B\frac{\partial\theta}{\partial x} .
\end{equation}
By the Einstein relation an atom under the driving force $g$ drifts with the velocity $Dg/(k_BT)$, so that $J=Dg/(\Omega k_BT)$. Conservation of atoms reads $\partial\theta/\partial t=-\Omega\,\partial J/\partial x$. Using it in \eqref{eq:phi} and integrating by parts with $J=0$ at the ends gives
\begin{equation}
\frac{d\Phi}{dt} = -\int_0^L Jg\,dx \le 0 .
\label{eq:decay}
\end{equation}
For uniform $D$ the driving force itself obeys the diffusion equation
\begin{equation}
\frac{\partial g}{\partial t} = \frac{\Omega BD}{k_BT}\,\frac{\partial^2 g}{\partial x^2},
\end{equation}
with $g=0$ at the sealed ends and $g=F$ inside at the start. The maximum principle confines $g$ to the range from $0$ to $F$, and $g$ decays to zero. Integrating the definition of $g$ over the height yields
\begin{equation}
\Delta\sigma(t) = \frac{1}{\Omega}\left(FL-\int_0^L g\,dx\right).
\end{equation}
The stress difference therefore approaches $FL/\Omega$ from below. If $jL\le(jL)_c$, it does not pass $\Delta\sigma_{\max}$, and the drift dies out. If $jL>(jL)_c$, it reaches $\Delta\sigma_{\max}$ after a finite time, and the ends give way.

\paragraph{Power balance above the threshold.}
Once the ends have given way and the flow is steady, the energy stored in the column is constant, provided the void is short compared with $L$. Consider one atom released at the cathode end and received at the anode end. The electrical force does the work $FL$. Removing the volume $\Omega$ against the tension at the cathode costs $\Omega\sigma(0)$, and inserting it at the anode costs $-\Omega\sigma(L)$. The two costs add up to $\Omega\,\Delta\sigma_{\max}$. The remainder is dissipated by friction. By the Einstein relation the friction force on an atom that drifts with velocity $v$ is $k_BTv/D$, and hence
\begin{equation}
\frac{k_BT}{D}\,vL = FL-\Omega\,\Delta\sigma_{\max} .
\label{eq:power}
\end{equation}
Solving for $v$ gives \eqref{eq:v} with $\Delta\sigma=\Delta\sigma_{\max}$. Below the threshold the same equation \eqref{eq:v} holds with the difference \eqref{eq:rest2} and gives $v=0$.

\subsection*{A.4 Model joints between 20 and 50 micrometres}

Consider model Sn solder joints at $T=400$~K and $j=10000$~A/cm$^2$. The following parameters are assumed: $\Omega=0.03$~nm$^3$, $Z^{*}=10$, $\rho=100$~ohm\,nm, $\Delta\sigma_{\max}=20$~MPa, $D=10000$~nm$^2$/s and $a=0.3$~nm. Equation \eqref{eq:jlc} gives
\begin{equation}
(jL)_c = 37.4\ \mathrm{A/cm} .
\end{equation}
At the stated current density this corresponds to a critical height of 37.4~$\mu$m. The table lists the steady state of four joints. The last column is the distance $vt$ drifted in $t=3600$~s.

\begin{center}
\begin{tabular}{cccc}
\hline
$L$ ($\mu$m) & $jL$ (A/cm) & $\Delta\sigma$ (MPa) & $vt$ (nm)\\
\hline
20 & 20.0 & 10.7 & 0\\
30 & 30.0 & 16.0 & 0\\
40 & 40.0 & 20 & 6.66\\
50 & 50.0 & 20 & 26.2\\
\hline
\end{tabular}
\end{center}

The two lower joints come to rest, and the two higher ones drift. At equal current density the higher joint drifts faster, because the same stress difference is spread over a greater height and opposes the electrical force with a smaller gradient.

The small quantities of the first derivation can be checked for this model. The ratio $aF/(2k_BT)$ is below 1/1000, which justifies the linear form of the hyperbolic sine. The ratio $r=\Omega\,\Delta\sigma_{\max}/(k_BT)$ is 0.109. If the stress nowhere exceeds $\Delta\sigma_{\max}$ in magnitude, the average in \eqref{eq:avg} lies between $e^{-r}=0.897$ and $e^{r}=1.11$. Replacing it by one changes the drift velocity within these bounds and leaves the critical product as it is.

\subsection*{A.5 What each route assumes}

Both routes take the current density, temperature, resistivity and $Z^{*}$ as uniform, treat the joint as one-dimensional, and describe the strength of its ends by the single number $\Delta\sigma_{\max}$. Beyond this they rest on different premises.

\paragraph{Jump counting.}
The derivation of the critical product assumes
\begin{itemize}
\item dilute vacancies without volume relaxation, in local equilibrium with their sources;
\item a saddle point midway between the planes;
\item a stress difference that does not overshoot its steady value while it builds up.
\end{itemize}
It uses no elastic law, since the relation between added atoms and stress does not enter. The derivation of the drift velocity assumes in addition uncorrelated jumps, a small energy gain per jump compared with $k_BT$, and $\Omega|\sigma|\ll k_BT$. The mobility $D/(k_BT)$ is a result of this route.

\paragraph{Energy and dissipation.}
The derivation of the critical product assumes
\begin{itemize}
\item a linear elastic response with a uniform positive modulus;
\item an electrical force that is uniform and can be written as the gradient of a potential along the column;
\item conservation of atoms between sealed ends.
\end{itemize}
It uses no jump mechanism, and neither $D$ nor $T$ enters the minimum. The derivations of the approach to rest and of the drift velocity assume in addition the Einstein relation and a uniform $D$. The approach starts from an unstressed joint, and the power balance supposes a void that is short compared with $L$. The absence of overshoot, a premise of the first route, is a result of this one.

\paragraph{Common content.}
Equations \eqref{eq:rest1} and \eqref{eq:rest2} agree: at rest, the electrical work on an atom carried from end to end equals the work $\Omega\,\Delta\sigma$ against the stress. The first route obtains this from equal numbers of forward and backward jumps, the second from the minimum of an energy. The critical product is this equality taken at the largest stress difference that the joint sustains.